# Band-Lineup Steps at Interfaces with Zero Net Charge: test program

```python
# Result under test: a localized interface charge rho(z) with zero net charge
# still makes a potential step  V(right) - V(left) = p / eps
# in a uniform permittivity eps with no field outside the layer,
# where p = integral of z*rho(z) dz is its first moment (dipole per area).
# Net charge sigma changes the slope of V; the first moment changes its level.
# Axis z runs from silicon to gate. Working units: nm, V, elementary charge e.
# Charge per area is in e/nm^2, permittivity in e/(V nm).
# Example: rough typical values for a La-type dipole at SiO2/HfO2.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded

EPS0 = const.epsilon_0 * 1e-9 / const.e
TO_UC_CM2 = const.e * 1e18 * 100.0        # e/nm^2 -> uC/cm^2

pair_density = 0.5                        # ion pairs per nm^2
separation = 0.2                          # nm
k_layer, k_sio2, k_hfo2, k_si = 6.0, 3.9, 20.0, 11.7
t_hfo2 = 2.0                              # nm
eps_layer = k_layer * EPS0


def solve_poisson(z, eps_cell, node_charge, right_value=None):
    """Finite volumes; V=0 at left; right end fixed, or field-free if None."""
    g = eps_cell / np.diff(z)
    bands = np.zeros((3, len(z)))
    bands[1, :-1] += g
    bands[1, 1:] += g
    bands[0, 1:] = -g
    bands[2, :-1] = -g
    rhs = np.array(node_charge, dtype=float)
    bands[1, 0], bands[0, 1], rhs[0] = 1.0, 0.0, 0.0
    if right_value is not None:
        bands[1, -1], bands[2, -2], rhs[-1] = 1.0, 0.0, right_value
    return solve_banded((1, 1), bands, rhs)


def gaussian(z, centre, width):
    return np.exp(-0.5*((z-centre)/width)**2) / (width*np.sqrt(2*np.pi))


def total_charge(z, eps_cell, free_charge, potential):
    """Free plus polarization charge at the nodes."""
    field = -np.diff(potential) / np.diff(z)
    polarization = (eps_cell - EPS0) * field
    result = free_charge.copy()
    result[1:-1] -= np.diff(polarization)
    return result


# Derived step for + sheet at 0 and - sheet at +separation
moment = -pair_density * separation
step = moment / eps_layer
electron_step = -step

# --- Neutral smeared double layer, sheets of unequal width
z = np.linspace(-1.0, 1.2, 2201)
h = z[1] - z[0]
rho = pair_density*(gaussian(z, 0.0, 0.05) - gaussian(z, separation, 0.09))
eps_uniform = np.full(len(z)-1, eps_layer)
v = solve_poisson(z, eps_uniform, rho*h)
step_numeric = v[-1] - v[0]
left_field = -(v[1]-v[0])/h
assert abs(step_numeric - step) < 1e-6
assert abs(left_field) < 1e-6             # neutrality: no field outside
q_total = total_charge(z, eps_uniform, rho*h, v)
assert abs(q_total.sum()) < 1e-6
assert abs(np.sum(z*q_total)/EPS0 - step) < 1e-5
bare_step = moment / EPS0

# --- Charged layer: slope from net charge, offset from first moment
rho_charged = rho + 0.1*pair_density*gaussian(z, 0.1, 0.06)
enclosed = cumulative_trapezoid(rho_charged, z, initial=0)
v_charged = -cumulative_trapezoid(enclosed, z, initial=0)/eps_layer
sigma = trapezoid(rho_charged, z)
p_charged = trapezoid(z*rho_charged, z)
for i in (-1, -150):
    assert abs(v_charged[i] + (sigma*z[i]-p_charged)/eps_layer) < 1e-5
assert abs(v_charged[-1] - v_charged[-150]) > 0.01   # no constant plateau

# --- Neutral triple layer with zero moment in uniform permittivity:
# inner peak but no step
triple = np.zeros(len(z))
for position, sign in ((0.0, -1), (separation, 2), (2*separation, -1)):
    triple[np.argmin(abs(z-position))] += sign*pair_density
v_triple = solve_poisson(z, eps_uniform, triple)
triple_step, triple_peak = v_triple[-1] - v_triple[0], v_triple.max()
assert abs(triple_step) < 1e-8
assert abs(triple_peak - pair_density*separation/eps_layer) < 1e-6

# --- Permittivity varying through the layer: weighted first moment
def eps_profile(x):
    mix = 0.5*(1 + np.tanh((x-0.1)/0.1))
    return EPS0*(k_sio2 + (k_hfo2-k_sio2)*mix)

mid = 0.5*(z[1:]+z[:-1])
v_graded = solve_poisson(z, eps_profile(mid), rho*h)
zf = np.linspace(-1.0, 1.2, 5001)
rho_f = pair_density*(gaussian(zf, 0, 0.05)-gaussian(zf, separation, 0.09))
weight = cumulative_trapezoid(1/eps_profile(zf), zf, initial=0)
assert abs(v_graded[-1] - trapezoid(rho_f*weight, zf)) < 1e-4
q_graded = total_charge(z, eps_profile(mid), rho*h, v_graded)
assert abs(np.sum(z*q_graded)/EPS0 - v_graded[-1]) < 1e-4

# --- Crystal: raw moment depends on cut-off, period-averaged moment does not
period = 0.5
zc = np.linspace(-8, 8, 6401)
hc = zc[1]-zc[0]
front = 1/(1+np.exp(-zc/0.3))
v_crystal = step*front + (1+front)*np.cos(2*np.pi*zc/period)
rho_crystal = -np.gradient(np.gradient(v_crystal, hc), hc)   # rho/eps0
cells = int(round(period/hc))
window = np.ones(cells+1)/cells
window[[0, -1]] *= 0.5
rho_smooth = np.convolve(rho_crystal, window, mode="same")
v_smooth = np.convolve(v_crystal, window, mode="same")
inner = abs(zc) < 6
crystal_moment = trapezoid((zc*rho_smooth)[inner], zc[inner])
crystal_step = v_smooth[inner][-1] - v_smooth[inner][0]
assert abs(crystal_moment - crystal_step) < 2e-3
raw = []
for cut in np.linspace(5.0, 5.5, 21):
    part = (zc > -5) & (zc < cut)
    raw.append(trapezoid((zc*rho_crystal)[part], zc[part]))
raw_spread = max(raw) - min(raw)
assert raw_spread > 10*abs(step)

# --- Direct Coulomb sum over a wide square lattice of ion pairs
spacing = 1/np.sqrt(pair_density)
radius = 250.0
index = np.arange(-int(radius/spacing)-1, int(radius/spacing)+2)
gx, gy = np.meshgrid(index*spacing, index*spacing)
keep = gx**2 + gy**2 < radius**2
gx, gy = gx[keep], gy[keep]


def pair_potential(x, y, height):
    """Sum over pairs at lateral offsets x, y; height is the z of the probe."""
    r2 = x**2 + y**2
    terms = 1/np.sqrt(r2+height**2) - 1/np.sqrt(r2+(height-separation)**2)
    return terms.sum()/(4*np.pi*eps_layer)


probe = 5.0
lattice_step = (pair_potential(gx, gy, separation/2+probe)
                - pair_potential(gx, gy, separation/2-probe))
disc_factor = 1 - probe/np.hypot(radius, probe)
assert abs(lattice_step/(step*disc_factor) - 1) < 3e-3
depth = 1.0                               # silicon surface to near sheet, nm
ripple = abs(pair_potential(gx, gy, -depth)
             - pair_potential(gx-spacing/2, gy-spacing/2, -depth))

# --- Random pair positions: rms potential at the depth of the silicon surface,
# in uniform permittivity without the response of silicon, HfO2 or gate
centre_distance = depth + separation/2
random_rms = abs(step)/(centre_distance*np.sqrt(32*np.pi*pair_density))
rng = np.random.default_rng(7)
disc = 25.0
samples = []
for _ in range(6000):
    count = rng.poisson(pair_density*np.pi*disc**2)
    r = disc*np.sqrt(rng.random(count))
    samples.append(pair_potential(r, 0.0, -depth))
random_rms_mc = np.std(samples)
# sampling error of the rms is about 1 to 2 percent, finite pair size below that
assert abs(random_rms_mc/random_rms - 1) < 0.08

# --- Flat-band shift of the whole stack
def flatband_shift(t_sio2, charges):
    """Gate voltage that leaves silicon field-free; charges = [(z, e/nm^2)]."""
    hs, si = 0.02, 0.2
    bounds = np.cumsum([si, t_sio2, separation, t_hfo2])
    grid = hs*np.arange(int(round(bounds[-1]/hs))+1)
    centre = 0.5*(grid[1:]+grid[:-1])
    ks = np.array([k_si, k_sio2, k_layer, k_hfo2])
    eps = EPS0*ks[np.searchsorted(bounds, centre)]
    q = np.zeros(len(grid))
    for position, amount in charges:
        q[int(round((position+si)/hs))] += amount
    slope0 = solve_poisson(grid, eps, q, 0.0)[1]
    slope1 = solve_poisson(grid, eps, q, 1.0)[1]
    return -slope0/(slope1-slope0)


def flatband_formula(t_sio2, charges):
    edges = np.cumsum([0, t_sio2, separation, t_hfo2])
    ks = (k_sio2, k_layer, k_hfo2)
    total = 0.0
    for position, amount in charges:
        for j, k in enumerate(ks):
            path = max(0.0, edges[j+1]-max(edges[j], position))
            total -= amount*path/(k*EPS0)
    return total


excess = 0.01*pair_density
thicknesses = np.array([1.0, 2.0, 4.0])
table = []
for t in thicknesses:
    dipole = [(t, pair_density), (t+separation, -pair_density)]
    at_si = [(0.0, excess)]
    at_hk = [(t+separation, excess)]
    row = []
    for charges in (dipole, at_si, at_hk, dipole+at_si):
        shift = flatband_shift(t, charges)
        assert abs(shift - flatband_formula(t, charges)) < 1e-8
        row.append(shift)
    table.append(row)
table = np.array(table)
assert np.ptp(table[:, 0]) < 1e-8 and abs(table[0, 0]-step) < 1e-8
assert np.ptp(table[:, 2]) < 1e-8         # high-k charge imitates a dipole
assert np.ptp(table[:, 1]) > 0.05
line_slope, line_intercept = np.polyfit(thicknesses, table[:, 3], 1)
recovered = -line_slope*k_sio2*EPS0
assert abs(recovered/excess - 1) < 1e-6

# --- Tunnelling through HfO2 with the barrier moved by the electron step
mass_ratio, barrier, kinetic = 0.2, 1.5, 0.1


def wave_number(energy):
    return np.sqrt(2*mass_ratio*const.m_e*energy*const.e)/const.hbar*1e-9


def transmission(height_above_electron):
    k, kap = wave_number(kinetic), wave_number(height_above_electron)
    down, up = np.exp(-kap*t_hfo2), np.exp(kap*t_hfo2)
    matrix = np.array([[-1, 1, 1, 0], [1j*k, -kap, kap, 0],
                       [0, down, up, -1], [0, -kap*down, kap*up, -1j*k]])
    return abs(np.linalg.solve(matrix, np.array([1, 1j*k, 0, 0]))[3])**2


new_barrier = barrier + electron_step
wkb_ratio = np.exp(-2*t_hfo2*(wave_number(new_barrier)-wave_number(barrier)))
matched_ratio = transmission(new_barrier)/transmission(barrier)
# the exponential estimate omits a prefactor that changes by under 25 percent
assert abs(matched_ratio/wkb_ratio - 1) < 0.25

# --- Other sizes
inner_field = pair_density/eps_layer*10   # MV/cm, average over the plane
breakdown, gap_hfo2, gap_sio2 = 10.0, 6.0, 9.0
assert abs(electron_step) < min(gap_hfo2, gap_sio2)
step_low_k = moment/(k_sio2*EPS0)
step_high_k = moment/(k_hfo2*EPS0)
temp_coeff, temp_rise = 1e-4, 60.0
thermal_drift = abs(step)*(1 - 1/(1+temp_coeff*temp_rise))
offset_before = barrier - 3.1

print("INPUTS (rough typical values)")
print(f"pair density: {pair_density*1e14:.1e} cm^-2")
print(f"charge separation: {separation:.2f} nm")
print(f"relative permittivity, dipole layer: {k_layer:.1f}")
print(f"relative permittivity, SiO2: {k_sio2:.1f}")
print(f"relative permittivity, HfO2: {k_hfo2:.1f}")
print(f"HfO2 thickness: {t_hfo2:.1f} nm")
print("DOUBLE LAYER")
print(f"charge of each sheet: {pair_density*TO_UC_CM2:.2f} uC/cm^2")
print(f"first moment: {moment*TO_UC_CM2:.3f} uC/cm^2 nm")
print(f"inner field, plane average: {inner_field:.1f} MV/cm")
print(f"step from formula: {step:.4f} V")
print(f"step from Poisson solver: {step_numeric:.4f} V")
print(f"electron energy step: {electron_step:+.4f} eV")
print(f"step without dielectric screening: {bare_step:.3f} V")
print(f"triple layer, inner peak: {triple_peak:.4f} V")
print(f"triple layer in uniform permittivity, step size: {abs(triple_step):.4f} V")
print(f"Coulomb lattice sum, step: {lattice_step:.4f} V")
print(f"  disc radius {radius:.0f} nm, probes at +-{probe:.0f} nm")
print(f"  finite-disc factor: {disc_factor:.4f}")
print("CRYSTAL MODEL (period 0.5 nm, ripple 1 V left, 2 V right)")
print(f"step from averaged moment: {crystal_moment:.3f} V")
print(f"spread of raw moment with cut-off: {raw_spread:.0f} V")
print("BAND EDGES")
print(f"HfO2 barrier above Si, before: {barrier:.2f} eV")
print(f"HfO2 barrier above Si, after: {new_barrier:.2f} eV")
print(f"Ec(HfO2)-Ec(SiO2), before: {offset_before:.2f} eV")
print(f"Ec(HfO2)-Ec(SiO2), after: {offset_before+electron_step:.2f} eV")
print("FLAT-BAND SHIFTS in mV")
print(f"net charge used: {excess*1e14:.1e} cm^-2")
print("SiO2 nm | dipole | charge at Si | charge at HfO2 | dipole+Si")
for t, row in zip(thicknesses, table*1000):
    print(f"{t:.0f} | {row[0]:.1f} | {row[1]:.1f} | {row[2]:.1f} | {row[3]:.1f}")
print(f"slope of last column: {line_slope*1000:.1f} mV/nm")
print(f"charge at Si from slope: {recovered*1e14:.2e} cm^-2")
print(f"intercept of last column: {line_intercept*1000:.1f} mV")
print("NEGLECTED EFFECTS")
print(f"step if layer had SiO2 permittivity: {step_low_k:.3f} V")
print(f"step if layer had HfO2 permittivity: {step_high_k:.3f} V")
print(f"pair spacing, square lattice: {spacing:.2f} nm")
print(f"ordered ripple at {depth:.0f} nm, peak to valley: {ripple*1000:.1f} mV")
print(f"random rms at {depth:.0f} nm, formula: {random_rms*1000:.1f} mV")
print(f"random rms at {depth:.0f} nm, sampled: {random_rms_mc*1000:.1f} mV")
print(f"tunnelling mass: {mass_ratio:.1f} electron masses")
print(f"HfO2 transmission ratio, exponential: {wkb_ratio:.2f}")
print(f"HfO2 transmission ratio, wave matching: {matched_ratio:.2f}")
print(f"permittivity drift assumed: {temp_coeff:.0e} per K")
print(f"step change for {temp_rise:.0f} K: {thermal_drift*1000:.1f} mV")
print(f"rough bulk SiO2 breakdown field: {breakdown:.0f} MV/cm")
print(f"rough gaps HfO2, SiO2: {gap_hfo2:.0f}, {gap_sio2:.0f} eV")
print("all good")
```

Running it gives:

```
INPUTS (rough typical values)
pair density: 5.0e+13 cm^-2
charge separation: 0.20 nm
relative permittivity, dipole layer: 6.0
relative permittivity, SiO2: 3.9
relative permittivity, HfO2: 20.0
HfO2 thickness: 2.0 nm
DOUBLE LAYER
charge of each sheet: 8.01 uC/cm^2
first moment: -1.602 uC/cm^2 nm
inner field, plane average: 15.1 MV/cm
step from formula: -0.3016 V
step from Poisson solver: -0.3016 V
electron energy step: +0.3016 eV
step without dielectric screening: -1.810 V
triple layer, inner peak: 0.3016 V
triple layer in uniform permittivity, step size: 0.0000 V
Coulomb lattice sum, step: -0.2956 V
  disc radius 250 nm, probes at +-5 nm
  finite-disc factor: 0.9800
CRYSTAL MODEL (period 0.5 nm, ripple 1 V left, 2 V right)
step from averaged moment: -0.302 V
spread of raw moment with cut-off: 264 V
BAND EDGES
HfO2 barrier above Si, before: 1.50 eV
HfO2 barrier above Si, after: 1.80 eV
Ec(HfO2)-Ec(SiO2), before: -1.60 eV
Ec(HfO2)-Ec(SiO2), after: -1.30 eV
FLAT-BAND SHIFTS in mV
net charge used: 5.0e+11 cm^-2
SiO2 nm | dipole | charge at Si | charge at HfO2 | dipole+Si
1 | -301.6 | -35.3 | -9.0 | -336.8
2 | -301.6 | -58.5 | -9.0 | -360.0
4 | -301.6 | -104.9 | -9.0 | -406.4
slope of last column: -23.2 mV/nm
charge at Si from slope: 5.00e+11 cm^-2
intercept of last column: -313.6 mV
NEGLECTED EFFECTS
step if layer had SiO2 permittivity: -0.464 V
step if layer had HfO2 permittivity: -0.090 V
pair spacing, square lattice: 1.41 nm
ordered ripple at 1 nm, peak to valley: 9.5 mV
random rms at 1 nm, formula: 38.7 mV
random rms at 1 nm, sampled: 38.7 mV
tunnelling mass: 0.2 electron masses
HfO2 transmission ratio, exponential: 0.34
HfO2 transmission ratio, wave matching: 0.29
permittivity drift assumed: 1e-04 per K
step change for 60 K: 1.8 mV
rough bulk SiO2 breakdown field: 10 MV/cm
rough gaps HfO2, SiO2: 6, 9 eV
all good
```
